# Why silicon's valence-band edge has a kink at zero biaxial strain: verification in Python

```python
# Result under test: the valence-band maximum (VBM) of a diamond-type crystal
# under (001) biaxial strain e has a kink at e = 0, with slopes a(2-D) -+ k,
# k = -b(1+D), because uncoupled heavy-hole (HH) and light-hole (LH) levels cross.
# A single straight-line fit returns a window-dependent average of slopes.
# Symbols: a, b = hydrostatic and shear deformation potentials (eV);
# D = -ezz/e; DELTA = spin-orbit splitting (eV); S = k*e (eV);
# G1, G2 = Luttinger parameters; eta = exx - eyy (in-plane anisotropy).
# Parameters are rough, rounded values in the regime of silicon.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

A, B, DELTA, D = 2.0, -2.0, 0.04, 0.8
G1, G2 = 4.0, 0.3
K_SHEAR = -B * (1 + D)
HYDRO = A * (2 - D)
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
KT = const.k * 300 / const.e                             # eV

# Angular momentum in the basis (X, Y, Z) x (up, down)
eps = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, l], eps[i, l, j] = 1, -1
L = -1j * eps
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I6 = np.eye(2), np.eye(6)
LS = sum(np.kron(L[i], PAULI[i] / 2) for i in range(3))
JZ = np.kron(L[2], I2) + np.kron(np.eye(3), PAULI[2] / 2)
P_HH = (JZ @ JZ - I6 / 4) / 2          # projector on |mj| = 3/2
P_Z = np.kron(np.diag([0, 0, 1]), I2)  # projector on the Z orbital


def spin_orbit(delta):
    return delta * (2 * LS - I6) / 3


def film_strain(e, eta=0.0):
    return np.array([e + eta / 2, e - eta / 2, -D * e])


def hamiltonian(e, eta=0.0, delta=DELTA, a=A, b=B, k2=(0, 0, 0)):
    s, k2 = film_strain(e, eta), np.array(k2, dtype=float)
    orbital = a * s.sum() + b * (3 * s - s.sum())
    orbital = orbital - H2M * ((G1 - 2 * G2) * k2.sum() + 6 * G2 * k2)
    return np.kron(np.diag(orbital), I2) + spin_orbit(delta)


def vbm(e, **kw):
    return np.linalg.eigvalsh(hamiltonian(e, **kw))[-1]


def branches(h, projector):
    """HH, LH and split-off energies from the separate Jz sectors."""
    w, v = np.linalg.eigh(projector)
    u, c = v[:, w > 0.5], v[:, w < 0.5]
    eh = np.linalg.eigvalsh(u.conj().T @ h @ u)
    el = np.linalg.eigvalsh(c.conj().T @ h @ c)
    return eh[1], el[3], el[1]


def lh_formula(e, a=A, b=B, delta=DELTA):
    s = -b * (1 + D) * e
    root = np.sqrt(delta**2 + 2 * s * delta + 9 * s**2)
    return a * (2 - D) * e + (s - delta + root) / 2


def hh_formula(e, a=A, b=B):
    return a * (2 - D) * e + b * (1 + D) * e


def lh_rate(e):
    """d(E_LH - hydrostatic shift)/dS."""
    s = K_SHEAR * e
    root = np.sqrt(DELTA**2 + 2 * s * DELTA + 9 * s**2)
    return (1 + (DELTA + 9 * s) / root) / 2


# 1. Formulas, ordering and character against full diagonalization
for e in (-0.02, -0.01, -0.001, 0.001, 0.01, 0.02):
    h = hamiltonian(e)
    assert np.abs(h @ P_HH - P_HH @ h).max() < 1e-14
    energy, vec = np.linalg.eigh(h)
    expected = hh_formula(e) if e < 0 else lh_formula(e)
    assert abs(energy[-1] - expected) < 1e-12
    top = vec[:, -2:]
    hh_weight = np.trace(top.conj().T @ P_HH @ top).real / 2
    assert abs(hh_weight - (1.0 if e < 0 else 0.0)) < 1e-9
    if e > 0:
        z_weight = np.trace(top.conj().T @ P_Z @ top).real / 2
        assert abs(z_weight - (1 + lh_rate(e)) / 3) < 1e-9

# Small-strain curvature of LH and saturation of the compressive splitting
s_small = K_SHEAR * 1e-4
lh_excess = branches(hamiltonian(1e-4), P_HH)[1] - HYDRO * 1e-4 - s_small
assert abs(lh_excess / (2 * s_small**2 / DELTA) - 1) < 0.02
far = branches(hamiltonian(-10.0), P_HH)   # mathematical limit only
assert abs(far[0] - far[1] - 2 * DELTA / 3) < 1e-4


def one_sided(f, h):
    return (f(0.0) - f(-h)) / h, (f(h) - f(0.0)) / h


left, right = one_sided(vbm, 1e-7)
assert abs(left - (HYDRO - K_SHEAR)) < 2e-3
assert abs(right - (HYDRO + K_SHEAR)) < 2e-3
left0, right0 = one_sided(lambda e: vbm(e, delta=0.0), 1e-5)
assert abs(left0 - (HYDRO - K_SHEAR)) < 1e-6
assert abs(right0 - (HYDRO + 2 * K_SHEAR)) < 1e-6

# 2. Coupling by in-plane anisotropy removes the kink
ETA = 2e-4
levels = np.linalg.eigvalsh(hamiltonian(0.0, eta=ETA, delta=1000.0))
assert abs((levels[5] - levels[3]) / (np.sqrt(3) * abs(B) * ETA) - 1) < 1e-3
sl, sr = one_sided(lambda e: vbm(e, eta=ETA), 1e-7)
assert abs(sr - sl) < 0.05
levels = np.linalg.eigvalsh(hamiltonian(0.0, eta=ETA))
gap_eta = levels[5] - levels[3]

# 3. Crystal model: p orbitals on two atoms, hopping scaling as distance^-2
V_SIGMA, V_PI = 2.5, -0.5
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)


def hopping(strain):
    t = np.zeros((3, 3))
    for bond in BONDS * (1 + np.asarray(strain)):
        d2 = bond @ bond
        nn = np.outer(bond, bond) / d2
        t += (V_SIGMA * nn + V_PI * (np.eye(3) - nn)) * 3 / d2
    return t


def crystal(e):
    flip = np.array([[0, 1], [1, 0]])
    t = hopping(film_strain(e))
    return np.kron(flip, np.kron(t, I2)) + np.kron(I2, spin_orbit(DELTA))


def crystal_vbm(e):   # top zone-centre bonding level, not the model's band maximum
    return np.linalg.eigvalsh(crystal(e))[5] + hopping([0, 0, 0])[0, 0]


step = 1e-5
dT = (hopping([step, 0, 0]) - hopping([-step, 0, 0])) / (2 * step)
l_uni, m_uni = -dT[0, 0], -dT[1, 1]
a_c, b_c = (l_uni + 2 * m_uni) / 3, (l_uni - m_uni) / 3
cl, cr = one_sided(crystal_vbm, 1e-6)
assert abs(cl - (a_c * (2 - D) + b_c * (1 + D))) < 5e-3
assert abs(cr - (a_c * (2 - D) - b_c * (1 + D))) < 5e-3


def crystal_residual(e):
    model = max(hh_formula(e, a_c, b_c), lh_formula(e, a_c, b_c))
    return crystal_vbm(e) - model


for e in (-2e-3, -1e-3, 1e-3, 2e-3):
    assert abs(crystal_residual(e)) < 30 * e**2   # second order in strain

# Recovery of a and b by following levels by character through zero
P12 = np.kron(I2, P_HH)
plus = np.array(branches(crystal(1e-3), P12))
minus = np.array(branches(crystal(-1e-3), P12))
mean_slope = (plus.mean() - minus.mean()) / 2e-3
hh_slope = (plus[0] - minus[0]) / 2e-3
a_rec, b_rec = mean_slope / (2 - D), (hh_slope - mean_slope) / (1 + D)
assert abs(a_rec - a_c) < 1e-3 and abs(b_rec - b_c) < 1e-3


# 4. What one straight line returns
def line_fit(lo, hi, n=401):
    x = np.linspace(lo, hi, n)
    y = np.array([vbm(e) for e in x])
    slope, intercept = np.polyfit(x, y, 1)
    return slope, intercept, np.abs(y - slope * x - intercept).max()


def weighted_slope(lo, hi):
    def integrand(x):
        local = HYDRO + (K_SHEAR * lh_rate(x) if x > 0 else -K_SHEAR)
        return 6 * (x - lo) * (hi - x) / (hi - lo)**3 * local
    parts = [(lo, min(hi, 0.0)), (max(lo, 0.0), hi)]
    return sum(quad(integrand, p, q)[0] for p, q in parts if q > p)


WINDOWS = [(-0.001, 0.001), (-0.005, 0.005), (-0.01, 0.01),
           (-0.01, 0.005), (-0.005, 0.01), (0.0, 0.01), (-0.01, 0.0)]
fits = [line_fit(*w) for w in WINDOWS]
for w, f in zip(WINDOWS, fits):
    assert abs(f[0] - weighted_slope(*w)) < 0.03
assert abs(line_fit(-1e-6, 1e-6)[0] - HYDRO) < 2e-3


# 5. Masses of the top state from finite differences in wave vector
def mass(e, axis):
    k2 = np.zeros(3)
    k2[axis] = 0.005**2
    return H2M * k2[axis] / (vbm(e) - vbm(e, k2=k2))


w_z = (1 + lh_rate(0.01)) / 3
assert abs(mass(-0.01, 2) * (G1 - 2 * G2) - 1) < 1e-3
assert abs(mass(-0.01, 0) * (G1 + G2) - 1) < 1e-3
assert abs(mass(0.01, 2) * (G1 - 2 * G2 + 6 * G2 * w_z) - 1) < 1e-3
assert abs(mass(0.01, 0) * (G1 + G2 - 3 * G2 * w_z) - 1) < 1e-3

# 6. Neglected effects: confinement and temperature
WIDTH = 10.0
kz2 = (np.pi / WIDTH)**2


def lh_minus_hh(e, k2=(0, 0, 0)):
    hh, lh, _ = branches(hamiltonian(e, k2=k2), P_HH)
    return lh - hh


e_cross = brentq(lambda e: lh_minus_hh(e, (0, 0, kz2)), 1e-6, 5e-3)
assert abs(e_cross / (2 * G2 * H2M * kz2 / K_SHEAR) - 1) < 1e-6
e_thermal = brentq(lambda e: lh_minus_hh(e) - KT, 1e-6, 0.02)

print(f"Input a = {A:.2f} eV, b = {B:.2f} eV, Delta = {DELTA*1e3:.1f} meV")
print(f"Input D = {D:.2f}, Luttinger G1 = {G1:.2f}, G2 = {G2:.2f} (no unit)")
print(f"Hydrostatic slope a(2-D) = {HYDRO:.3f} eV; k = {K_SHEAR:.3f} eV")
print(f"VBM slope at 0-: {left:.3f} eV; at 0+: {right:.3f} eV")
print(f"Jump of slope: {right-left:.3f} eV")
print(f"Without spin-orbit: slope 0- {left0:.3f} eV, 0+ {right0:.3f} eV")
print("Levels: strain (%), HH, LH, split-off, VBM (meV)")
for e in (-0.01, -0.005, -0.001, 0.0, 0.001, 0.005, 0.01):
    r = np.array(branches(hamiltonian(e), P_HH)) * 1e3
    print(f"  {e*100:+.1f}  " + "  ".join(f"{x+0.0:.2f}" for x in r)
          + f"  {vbm(e)*1e3+0.0:.2f}")
print("Line fits: window (%), slope (eV), value at 0, worst error (meV)")
for w, f in zip(WINDOWS, fits):
    print(f"  {w[0]*100:+.1f} to {w[1]*100:+.1f}: {f[0]:.3f}, "
          f"{f[1]*1e3:.2f}, {f[2]*1e3:.2f}")
print(f"Local VBM slope at +1%: {HYDRO+K_SHEAR*lh_rate(0.01):.3f} eV")
print(f"Z weight of LH state at 0: {(1+lh_rate(0.0))/3:.3f}, "
      f"at +1%: {w_z:.3f}")
for e in (-0.01, 0.01):
    print(f"Top-state mass at {e*100:+.0f}%: normal {mass(e,2):.3f}, "
          f"in-plane {mass(e,0):.3f} m0")
print(f"Crystal model hoppings: {V_SIGMA:.2f}, {V_PI:.2f} eV")
print(f"Crystal a, b from uniaxial strain: {a_c:.4f}, {b_c:.4f} eV")
print(f"Crystal a, b recovered by character: {a_rec:.4f}, {b_rec:.4f} eV")
print(f"Crystal top zone-centre bonding level, slopes at 0-, 0+: {cl:.3f}, {cr:.3f} eV")
print(f"Second-order strain terms in crystal model at -1%, +1%: "
      f"{crystal_residual(-0.01)*1e3:.2f}, {crystal_residual(0.01)*1e3:.2f} meV")
print(f"Thermal energy at 300 K: {KT*1e3:.2f} meV")
print(f"Tensile strain where LH-HH splitting equals it: {e_thermal*100:.3f} %")
print(f"Compressive splitting limit 2 Delta/3: {2*DELTA/3*1e3:.2f} meV")
print(f"Film {WIDTH:.0f} nm: crossing moves to strain {e_cross*100:+.4f} %")
print(f"Anisotropy eta = {ETA*100:.3f} %: gap at e = 0 is "
      f"{gap_eta*1e3:.3f} meV")
print("success")
```

Running it gives:

```
Input a = 2.00 eV, b = -2.00 eV, Delta = 40.0 meV
Input D = 0.80, Luttinger G1 = 4.00, G2 = 0.30 (no unit)
Hydrostatic slope a(2-D) = 2.400 eV; k = 3.600 eV
VBM slope at 0-: -1.200 eV; at 0+: 6.000 eV
Jump of slope: 7.200 eV
Without spin-orbit: slope 0- -1.200 eV, 0+ 9.600 eV
Levels: strain (%), HH, LH, split-off, VBM (meV)
  -1.0  12.00  -11.05  -112.95  12.00
  -0.5  6.00  -13.27  -68.73  6.00
  -0.1  1.20  -5.30  -43.10  1.20
  +0.0  0.00  0.00  -40.00  0.00
  +0.1  -1.20  6.59  -38.19  6.59
  +0.5  -6.00  39.59  -37.59  39.59
  +1.0  -12.00  85.53  -41.53  85.53
Line fits: window (%), slope (eV), value at 0, worst error (meV)
  -0.1 to +0.1: 2.625, 1.91, 2.06
  -0.5 to +0.5: 3.200, 10.86, 12.73
  -1.0 to +1.0: 3.529, 23.32, 26.92
  -1.0 to +0.5: 1.071, 12.93, 21.30
  -0.5 to +1.0: 5.867, 13.39, 21.95
  +0.0 to +1.0: 8.709, -3.02, 3.02
  -1.0 to +0.0: -1.200, 0.00, 0.00
Local VBM slope at +1%: 9.357 eV
Z weight of LH state at 0: 0.667, at +1%: 0.977
Top-state mass at -1%: normal 0.294, in-plane 0.233 m0
Top-state mass at +1%: normal 0.194, in-plane 0.292 m0
Crystal model hoppings: 2.50, -0.50 eV
Crystal a, b from uniaxial strain: 1.3333, -2.6667 eV
Crystal a, b recovered by character: 1.3333, -2.6667 eV
Crystal top zone-centre bonding level, slopes at 0-, 0+: -3.200, 6.401 eV
Second-order strain terms in crystal model at -1%, +1%: 0.77, -1.36 meV
Thermal energy at 300 K: 25.85 meV
Tensile strain where LH-HH splitting equals it: 0.300 %
Compressive splitting limit 2 Delta/3: 26.67 meV
Film 10 nm: crossing moves to strain +0.0627 %
Anisotropy eta = 0.020 %: gap at e = 0 is 0.693 meV
success
```
